# Softening of C44 and its recovery at high frequency in a rotor model with T2g coupling only: test program

```python
"""Shear softening of a cubic crystal of dumbbell rotors (rocksalt lattice).

Result under test: bilinear coupling A*e*q of the shear e = du_x/dy + du_y/dx
to the T2g quadrupole q = sqrt(15) n_x n_y of each rotor gives in mean field
  C44    = c0 [1 - b x (C0 - Cs + D)] / [1 - b x (D - Cs)]
  C44(w) = c0 - (c0 - C44) lam / (lam - i w),  lam = lam_s [1 - b x (D - Cs)]
b = 1/(kB T); x = <q^2> for one site; c0 = shear constant at frozen rotors;
C0 = A^2/(v c0), v = cell volume; Cs = lattice-mediated self-interaction;
D = direct interaction at k = 0; lam_s = single-rotor relaxation rate.
Internal units: eV, angstrom, ps; elastic constants are printed in GPa.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import e as e_charge, k as k_SI, atomic_mass
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

KB = k_SI / e_charge                      # eV/K
GPA = 1e9 * 1e-30 / e_charge              # eV/angstrom^3 per GPa

# ---------------- round model parameters ----------------
a = 3.2                # rotor to nearest-neighbour distance
d = 0.5                # half-length of the dumbbell
rho = 0.35             # range of the repulsion
phi0 = 0.07            # repulsion energy at distance a
c0_GPa, c11_GPa = 6.0, 30.0
D_rot = 0.02           # rotational diffusion constant, 1/ps
cell_mass = 65.0       # atomic mass units
T_work = 300.0
v = 2 * a**3
c0 = c0_GPa * GPA

# ---------------- quadrature on the unit sphere ----------------
mu, w_mu = leg.leggauss(32)
azimuth = 2 * np.pi * (np.arange(64) + 0.5) / 64
MU, AZ = np.meshgrid(mu, azimuth, indexing="ij")
SN = np.sqrt(1 - MU**2)
n = np.stack([SN * np.cos(AZ), SN * np.sin(AZ), MU], axis=-1).reshape(-1, 3)
w = np.repeat(w_mu / 2 / 64, 64)
X, Y, Z = n.T
q = np.sqrt(15) * np.array([Y * Z, Z * X, X * Y])
q_xy = q[2]


def cage_energy(gradient, half_length):
    """Energy of a dumbbell in its six-neighbour cage, deformed by gradient."""
    sites = a * np.vstack([np.eye(3), -np.eye(3)]) @ (np.eye(3) + gradient).T
    total = np.zeros(len(n))
    for sign in (1, -1):
        r = np.linalg.norm(sites[None] - sign * half_length * n[:, None], axis=2)
        total += phi0 * np.exp(-(r - a) / rho).sum(axis=1)
    return total


def cage_slope(i, j, half_length):
    """Derivative of the cage energy with respect to du_i/dx_j."""
    g = np.zeros((3, 3))
    g[i, j] = 1e-4
    return (cage_energy(g, half_length) - cage_energy(-g, half_length)) / 2e-4


# ---------------- coupling constant and its symmetry ----------------
f_yx, f_xy = cage_slope(1, 0, d), cage_slope(0, 1, d)
f_shear = (f_yx + f_xy) / 2
A = w @ (q_xy * f_shear)
assert abs(w @ (q_xy * (f_yx - f_xy))) < 1e-7 * abs(A)   # rotation: no l=2 part
assert max(abs(w @ (q[m] * f_shear)) for m in (0, 1)) < 1e-7 * abs(A)
d_short = 0.05
A_short = w @ (q_xy * cage_slope(1, 0, d_short))
A_formula = 4 * d_short**2 * phi0 * (1 / rho**2 + 1 / (a * rho)) / np.sqrt(15)
assert abs(A_short / A_formula - 1) < 5e-3   # remainder is of order (d/rho)^2
A_lead = A_formula * (d / d_short)**2

# ---------------- lattice-mediated interaction C(k) ----------------
spring_2 = c0 * a                              # second neighbours, both species
spring_1 = (c11_GPa - 2 * c0_GPa) * GPA * a     # nearest neighbours


def mediated(ka):
    """3x3 T2g interaction matrices for an array of wavevectors times a."""
    M = np.zeros((len(ka), 6, 6))
    block = np.zeros((len(ka), 3, 3)) + 2 * spring_1 * np.eye(3)
    for i in range(3):
        for j in range(i):
            for s1 in (1, -1):
                for s2 in (1, -1):
                    R = np.zeros(3)
                    R[i], R[j] = s1, s2
                    block += (spring_2 * (1 - np.cos(ka @ R))[:, None, None]
                              * np.outer(R, R) / 2)
    M[:, :3, :3] = M[:, 3:, 3:] = block
    for i in range(3):
        M[:, i, i + 3] = M[:, i + 3, i] = -2 * spring_1 * np.cos(ka[:, i])
    s = np.sin(ka)
    B = np.zeros((len(ka), 3, 3))              # displacement component, T2g index
    for m, (i, j) in enumerate(((1, 2), (2, 0), (0, 1))):
        B[:, i, m], B[:, j, m] = s[:, j], s[:, i]
    inverse = np.linalg.inv(M)[:, :3, :3]
    return (A / a)**2 * np.einsum("kim,kij,kjn->kmn", B, inverse, B)


def zone(N):
    g = 2 * np.pi * (np.arange(N) + 0.5) / N
    return np.array(np.meshgrid(g, g, g)).reshape(3, -1).T


C0 = A**2 / (v * c0)
assert abs(mediated(np.array([[1e-3, 0, 0]]))[0, 2, 2] / C0 - 1) < 1e-5
C_zone = mediated(zone(24))
C_mean = C_zone.mean(axis=0)
Cs = np.trace(C_mean) / 3
assert np.abs(C_mean - Cs * np.eye(3)).max() < 1e-8 * C0
assert abs(np.trace(mediated(zone(16)).mean(axis=0)) / 3 / Cs - 1) < 5e-3
C_largest = np.linalg.eigvalsh(C_zone).max()
assert C_largest < C0                           # among T2g modes on this grid; the stronger E_g coupling is left out

# ---------------- static law against an exactly solved rotor chain ----------
# Bonds b_i with stiffness 1 couple as b_i (q_i + q_{i+1})/2, tension t;
# a direct term -D1 q_i q_{i+1} acts too. Bonds are integrated out exactly.
angle = 2 * np.pi * np.arange(48) / 48
qc = np.sqrt(2) * np.sin(2 * angle)
D1 = 0.1


def chain_exact(beta):
    def log_top(t):
        pair = (t - (qc[:, None] + qc) / 2)**2 / 2 + D1 * np.outer(qc, qc)
        return np.log(np.linalg.eigvalsh(np.exp(beta * pair) / len(qc))[-1])
    h = 0.02
    return beta * h**2 / (log_top(h) - 2 * log_top(0) + log_top(-h))


def softened(beta, x, strength, self_part, direct):
    """Shear constant divided by its frozen-rotor value."""
    return ((1 - beta * x * (strength - self_part + direct))
            / (1 - beta * x * (direct - self_part)))


def chain_errors(beta):
    weight = np.exp(beta * 0.5 * qc**2 / 2)
    x = (weight * qc**2).sum() / weight.sum()
    exact = chain_exact(beta)
    return (abs(softened(beta, x, 1.0, 0.5, 2 * D1) - exact),
            abs(softened(beta, x, 1.0, 0.0, 2 * D1) - exact))


err_1, wrong_1 = chain_errors(0.1)
err_2, wrong_2 = chain_errors(0.05)
assert 6.5 < err_1 / err_2 < 9.5                # error of third order in beta
assert wrong_1 > 10 * err_1                     # self-interaction must be removed

# ---------------- static mean-field results in three dimensions, T2g coupling only ------------
V_cage = cage_energy(np.zeros((3, 3)), d)
V_site = V_cage - Cs / 2 * (q**2).sum(axis=0)


def thermal(T):
    p = w * np.exp(-(V_site - V_site.min()) / (KB * T))
    return p / p.sum()


def c44_ratio(T):
    return softened(1 / (KB * T), thermal(T) @ q_xy**2, C0, Cs, 0.0)


T_limit = brentq(c44_ratio, 30, 1000)
T_near = 10 * np.ceil(1.05 * T_limit / 10)
T_list = [T for T in (600, 500, 400, 300, 250, 200) if T > T_near] + [T_near]
ratios = [c44_ratio(T) for T in T_list]
assert T_limit < T_work and np.all(np.diff(ratios) < 0) and ratios[-1] > 0
p_work = thermal(T_work)
x_work = p_work @ q_xy**2
cubic = p_work @ (q[0] * q[1] * q[2])
assert abs(cubic) > 0.05                        # cubic T2g invariant is allowed
l2_share = A**2 * x_work / (p_work @ f_shear**2)
l2_corr = (p_work @ (f_shear * q_xy))**2 / ((p_work @ f_shear**2) * x_work)

# ---------------- rotational diffusion in the cubic cage ----------------


def relaxation(p, degree):
    """Rates and weights of the T2g modes seen by q_xy (Galerkin method)."""
    values, grads = [], []
    for j in range(degree // 4 + 1):
        for c in range((degree - 4 * j) // 2 + 1):
            m = 1 + 2 * j
            f = (X * Y)**m * Z**(2 * c)
            g = np.array([m * X**(m - 1) * Y**m * Z**(2 * c),
                          m * X**m * Y**(m - 1) * Z**(2 * c),
                          2 * c * (X * Y)**m * Z**max(2 * c - 1, 0)])
            g = g - n.T * (n.T * g).sum(axis=0)     # tangential part
            size = np.sqrt(p @ f**2)
            values.append(f / size)
            grads.append(g / size)
    F, G = np.array(values), np.array(grads)
    mass = (F * p) @ F.T
    stiffness = D_rot * np.einsum("aip,bip,p->ab", G, G, p, optimize=True)
    rates, vectors = eigh(stiffness, mass)
    return rates, (vectors.T @ ((F * p) @ q_xy))**2


def mean_rate(p, degree):
    rates, weights = relaxation(p, degree)
    return weights.sum() / (weights / rates).sum()


assert abs(mean_rate(w, 8) / (6 * D_rot) - 1) < 1e-6     # free rotor, l = 2
lam_s = mean_rate(p_work, 10)
assert abs(mean_rate(p_work, 8) / lam_s - 1) < 1e-3
rates, weights = relaxation(p_work, 10)
beta = 1 / (KB * T_work)
lam = lam_s * (1 + beta * x_work * Cs)
r_static = c44_ratio(T_work)


def modulus_spectrum(omega):
    """C44(w)/c0 with all relaxation modes of the single rotor."""
    chi_s = beta * (weights * rates / (rates - 1j * omega)).sum()
    return 1 - C0 * chi_s / (1 + Cs * chi_s)


def modulus_debye(omega):
    return 1 - (1 - r_static) * lam / (lam - 1j * omega)


assert abs(modulus_spectrum(1e-5 * lam) - r_static) < 1e-4
assert abs(modulus_spectrum(1e5 * lam) - 1) < 1e-3
scan = lam * np.logspace(-3, 3, 121)
debye_error = max(abs(modulus_spectrum(o) - modulus_debye(o)) for o in scan)
assert debye_error < 0.1

# ------- driven nonlinear diffusion equation against the dynamic law --------
# Free rotor, l = 2 function sqrt(5) P2, beta = 1, single-rotor rate 1.
orders = np.array([2, 4, 6, 8])
nodes, node_w = leg.leggauss(24)
P = np.array([leg.Legendre.basis(l)(nodes) for l in orders])
dP = np.array([leg.Legendre.basis(l).deriv()(nodes) for l in orders])
J_test, omega_test, drive = -0.4, 2.0, 0.01


def moment_flow(t, moments):
    density = 0.5 + ((2 * orders + 1) / 2 * moments) @ P
    field = drive * np.cos(omega_test * t) - J_test * np.sqrt(5) * moments[0]
    torque = dP @ (node_w * (1 - nodes**2) * np.sqrt(5) * dP[0] * density)
    return -(orders * (orders + 1) * moments + field * torque) / 6


times = 12 + 2 * np.pi / omega_test * np.arange(64) / 64
run = solve_ivp(moment_flow, (0, times[-1]), np.zeros(4), t_eval=times,
                rtol=1e-9, atol=1e-13)
response = -2 * np.mean(np.sqrt(5) * run.y[0] * np.exp(1j * omega_test * times)) / drive
lam_test = 1 - J_test
predicted = (1 / (1 - J_test)) * lam_test / (lam_test - 1j * omega_test)
dynamic_error = abs(response / predicted - 1)
assert dynamic_error < 1e-3

# ---------------- shear waves coupled to the rotors ----------------
density_SI = cell_mass * atomic_mass / (v * 1e-30)
speed_fast = np.sqrt(c0_GPa * 1e9 / density_SI) / 1e3    # km/s = nm/ps
speed_slow = speed_fast * np.sqrt(r_static)


def wave_roots(k):
    """Rates s (time dependence exp(s t)) for wavevector k in 1/nm."""
    K = k * speed_fast
    return np.linalg.eigvals(np.array([[0, K, 0], [-K, 0, -K],
                                       [-lam * (1 - r_static), 0, -lam]]))


k_cross = lam / speed_fast
low, high = wave_roots(1e-3 * k_cross), wave_roots(1e3 * k_cross)
assert abs(low.imag.max() / (1e-3 * k_cross) / speed_slow - 1) < 1e-3
assert abs(high.imag.max() / (1e3 * k_cross) / speed_fast - 1) < 1e-3
fast_wave = high[np.argmax(high.imag)]
central = high[np.argmin(abs(high.imag))]
assert abs(-fast_wave.real / (lam * (1 - r_static) / 2) - 1) < 1e-3
assert abs(-central.real / (lam * r_static) - 1) < 1e-3

# ---------------- output ----------------
print(f"neighbour distance a = {a} angstrom, half-length d = {d} angstrom")
print(f"repulsion: range {rho} angstrom, value at a {phi0*1e3:.0f} meV")
print(f"frozen c0 = {c0_GPa} GPa, lattice c11 = {c11_GPa} GPa")
print(f"cell volume v = {v:.3f} angstrom^3, cell mass = {cell_mass} u")
print(f"coupling A = {A*1e3:.2f} meV; short-dumbbell formula {A_lead*1e3:.2f} meV")
print(f"C0 = {C0*1e3:.3f} meV, Cs = {Cs*1e3:.3f} meV, Cs/C0 = {Cs/C0:.4f}")
print(f"largest C(k) on zone grid / C0 = {C_largest/C0:.4f}")
print(f"chain test, beta=0.1: error {err_1:.2e}, self-term kept {wrong_1:.2e}")
print(f"chain test, beta=0.05: error {err_2:.2e}, self-term kept {wrong_2:.2e}")
print(f"chain error ratio on halving beta = {err_1/err_2:.2f}")
print(f"mean-field stability limit without E_g coupling (C44 = 0): T = {T_limit:.1f} K")
for T, r in zip(T_list, ratios):
    print(f"T = {T:.0f} K: x = {thermal(T) @ q_xy**2:.4f}, "
          f"C44 = {r*c0_GPa:.3f} GPa, C44/c0 = {r:.4f}")
print(f"at {T_work:.0f} K: beta x C0 = {beta*x_work*C0:.4f}, "
      f"beta x Cs = {beta*x_work*Cs:.4f}")
print(f"cubic T2g average <q_yz q_zx q_xy> = {cubic:.4f}")
print(f"l=2 truncation: A^2<q^2>/<f^2> = {l2_share:.4f}")
print(f"squared thermal correlation of f and q = {l2_corr:.4f}")
print(f"rotational diffusion constant = {D_rot} 1/ps")
print(f"slowest T2g mode: rate {rates[0]:.5f} 1/ps, weight {weights[0]/x_work:.4f}")
print(f"single-rotor rate lam_s = {lam_s:.5f} 1/ps")
print(f"clamped collective rate lam = {lam:.5f} 1/ps")
print(f"lam/(2 pi) = {lam/(2*np.pi)*1e3:.2f} GHz")
print(f"free-strain rate lam*C44/c0 = {lam*r_static:.5f} 1/ps")
for s in (0.01, 0.1, 1.0, 10.0, 100.0):
    full, single = modulus_spectrum(s * lam), modulus_debye(s * lam)
    print(f"w/lam = {s:g}: Re C44 = {full.real*c0_GPa:.3f} GPa, "
          f"loss = {-full.imag*c0_GPa:.3f} GPa; one rate: {single.real*c0_GPa:.3f} GPa")
print(f"largest one-rate error / c0 = {debye_error:.4f}")
print(f"driven diffusion test, relative error = {dynamic_error:.1e}")
print(f"mass density = {density_SI:.1f} kg/m^3")
print(f"shear speeds: slow {speed_slow:.4f} km/s, fast {speed_fast:.4f} km/s")
print(f"crossover wavevector lam/v_fast = {k_cross:.5f} 1/nm")
for s in (0.1, 1.0, 10.0):
    root = max(wave_roots(s * k_cross), key=lambda z: z.imag)
    print(f"k/k_cross = {s:g}: speed {root.imag/(s*k_cross):.4f} km/s, "
          f"damping {-root.real:.5f} 1/ps")
print("OK")
```

It prints:

```
neighbour distance a = 3.2 angstrom, half-length d = 0.5 angstrom
repulsion: range 0.35 angstrom, value at a 70 meV
frozen c0 = 6.0 GPa, lattice c11 = 30.0 GPa
cell volume v = 65.536 angstrom^3, cell mass = 65.0 u
coupling A = 181.76 meV; short-dumbbell formula 163.68 meV
C0 = 13.460 meV, Cs = 3.494 meV, Cs/C0 = 0.2596
largest C(k) on zone grid / C0 = 0.8805
chain test, beta=0.1: error 1.78e-04, self-term kept 5.26e-03
chain test, beta=0.05: error 2.26e-05, self-term kept 1.28e-03
chain error ratio on halving beta = 7.86
mean-field stability limit without E_g coupling (C44 = 0): T = 157.5 K
T = 600 K: x = 1.1413, C44 = 4.345 GPa, C44/c0 = 0.7241
T = 500 K: x = 1.1649, C44 = 4.005 GPa, C44/c0 = 0.6675
T = 400 K: x = 1.1973, C44 = 3.498 GPa, C44/c0 = 0.5831
T = 300 K: x = 1.2445, C44 = 2.672 GPa, C44/c0 = 0.4453
T = 250 K: x = 1.2767, C44 = 2.035 GPa, C44/c0 = 0.3391
T = 200 K: x = 1.3175, C44 = 1.127 GPa, C44/c0 = 0.1879
T = 170 K: x = 1.3475, C44 = 0.378 GPa, C44/c0 = 0.0630
at 300 K: beta x C0 = 0.6480, beta x Cs = 0.1682
cubic T2g average <q_yz q_zx q_xy> = 0.8675
l=2 truncation: A^2<q^2>/<f^2> = 1.0231
squared thermal correlation of f and q = 0.9980
rotational diffusion constant = 0.02 1/ps
slowest T2g mode: rate 0.07542 1/ps, weight 0.9907
single-rotor rate lam_s = 0.07602 1/ps
clamped collective rate lam = 0.08881 1/ps
lam/(2 pi) = 14.13 GHz
free-strain rate lam*C44/c0 = 0.03955 1/ps
w/lam = 0.01: Re C44 = 2.672 GPa, loss = 0.033 GPa; one rate: 2.672 GPa
w/lam = 0.1: Re C44 = 2.705 GPa, loss = 0.329 GPa; one rate: 2.705 GPa
w/lam = 1: Re C44 = 4.334 GPa, loss = 1.651 GPa; one rate: 4.336 GPa
w/lam = 10: Re C44 = 5.956 GPa, loss = 0.339 GPa; one rate: 5.967 GPa
w/lam = 100: Re C44 = 5.999 GPa, loss = 0.035 GPa; one rate: 6.000 GPa
largest one-rate error / c0 = 0.0035
driven diffusion test, relative error = 1.6e-06
mass density = 1647.0 kg/m^3
shear speeds: slow 1.2737 km/s, fast 1.9087 km/s
crossover wavevector lam/v_fast = 0.04653 1/nm
k/k_cross = 0.1: speed 1.2762 km/s, damping 0.00025 1/ps
k/k_cross = 1: speed 1.6142 km/s, damping 0.01831 1/ps
k/k_cross = 10: speed 1.9056 km/s, damping 0.02458 1/ps
OK
```
